# Damped Pendulum Equation for the Magnetization Angle in Soft Thin Films, part 2

A soft thin film, uniformly magnetized along its easy axis $x$, is to be reversed by a short field pulse along $y$. The film lies in the $xy$ plane, with magnetization $\mathbf M=M_s\mathbf m$ and

$$
\mathbf m=(\sqrt{1-p^2}\cos\phi,\ \sqrt{1-p^2}\sin\phi,\ p).
$$

Here $\phi$ is the in-plane angle from $x$, and $p=m_z$. The applied field $B$ and anisotropy field $B_k$ are quoted as flux densities. A dot is a time derivative, $\gamma=g\mu_B/\hbar$ is positive, $\alpha$ is the Gilbert damping constant and $\omega_M=\gamma\mu_0M_s$. The energy density is

$$
u=\tfrac12\mu_0M_s^2p^2-\tfrac12M_sB_km_x^2-M_sBm_y ,
$$

with $u_\parallel(\phi)=u(\phi,0)$. The full "vector equation" is

$$
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B_{\rm eff}+\alpha\,\mathbf m\times\dot{\mathbf m},
$$

where $\mathbf B_{\rm eff}=-(1/M_s)\partial u/\partial\mathbf m$. In angular variables it gives the unreduced equations

$$
\dot p=\frac{\gamma}{M_s}\partial_\phi u+\alpha(1-p^2)\dot\phi,\qquad
\dot\phi=-\frac{\gamma}{M_s}\partial_pu-\frac{\alpha\dot p}{1-p^2}.
$$

For weak in-plane fields, $\alpha^2\ll1$ and $p^2\ll1$, these reduce to the "pendulum", or reduced equation:

$$
\ddot\phi+\alpha\omega_M\dot\phi+\omega_M\gamma\cos\phi\,(B_k\sin\phi-B)=0,\qquad p=-\frac{\dot\phi}{\omega_M}.
$$

Its mechanical form, with inertia $J$ per volume, is

$$
J\ddot\phi+\frac{\alpha M_s}{\gamma}\dot\phi+u_\parallel'(\phi)=0,\qquad J=\frac1{\mu_0\gamma^2}.
$$

The relative error of the reduction is of order $\varepsilon=B/(\mu_0M_s)$ when $B>B_k$.

The example is a permalloy-like film, 10 nm thick and 100 µm across, with $M_s=800$ kA/m, $g=2.1$, $\alpha=0.01$ and $B_k=0.5$ mT. At $t=0$ it is at rest with $\phi=0$ and $p=0$, and a field $B=5$ mT is switched on. Then

$$
\gamma=0.1847\ \frac{\rm rad}{\rm ns\,mT},\quad
\mu_0M_s=1005.3\ {\rm mT},\quad
\omega_M=185.7\ \frac{\rm rad}{\rm ns},\quad
\varepsilon=0.0050 .
$$

Without damping, the pendulum swings from $0^\circ$ to $180^\circ$ in 0.2865 ns, with $|p|_{\rm max}=0.0972$.

### Ringing about the field direction

With damping, the film finally rests along the field. At $\phi=90^\circ$, $p=0$, the second derivatives of the energy define two rates,

$$
a=\frac{\gamma u_{\phi\phi}}{M_s}=\gamma(B-B_k),\qquad
b=\frac{\gamma u_{pp}}{M_s}=\gamma(\mu_0M_s+B).
$$

The mixed derivative vanishes there because $u$ is even in $p$. The condition $B>B_k$ makes $a$ positive and the field direction stable. With $\delta=\phi-90^\circ$ in radians, the unreduced equations become

$$
\dot p=a\delta+\alpha\dot\delta,\qquad \dot\delta=-bp-\alpha\dot p .
$$

Differentiating the second gives $\ddot\delta=-b\dot p-\alpha\ddot p$. Inserting $\dot p$ and its derivative $\ddot p=a\dot\delta+\alpha\ddot\delta$ yields

$$
(1+\alpha^2)\ddot\delta+\alpha(a+b)\dot\delta+ab\,\delta=0 .
$$

The reduced equation, linearized in the same way, is

$$
\ddot\delta+\alpha\omega_M\dot\delta+\omega_Ma\,\delta=0 .
$$

The comparison shows what the reduction does. It replaces $b$ by $\omega_M$, drops $a$ beside $b$, and drops $\alpha^2$ beside one.

For the example $a=0.1847\times4.5=0.831$ rad/ns. The pendulum ringing frequency is

$$
f=\frac1{2\pi}\sqrt{\omega_Ma-\left(\frac{\alpha\omega_M}{2}\right)^2}=1.971\ {\rm GHz},
$$

and its amplitude decays with the time constant $2/(\alpha\omega_M)=2/1.857=1.077$ ns. Linearizing the vector equation numerically gives 1.976 GHz and 1.067 ns. Relative to these values the pendulum frequency is 0.24 per cent low and its decay time is 0.9 per cent long.

Both differences follow from the linear equations. The frequency misses the factor $\sqrt{b/\omega_M}$, about $1+B/(2\mu_0M_s)=1.0025$. The decay rate misses the factor $(a+b)/\omega_M=1+(2B-B_k)/(\mu_0M_s)=1.0094$.

**Limit: strong damping.** The reduced equation stops ringing when $(\alpha\omega_M)^2=4\omega_Ma$, that is at

$$
\alpha_c=2\sqrt{\frac a{\omega_M}}=2\sqrt{\frac{4.5}{1005.3}}=0.134 .
$$

The numerically linearized vector equation still oscillates at $0.97\alpha_c$ and no longer does so at $1.03\alpha_c$. A damping constant that is small compared with one is therefore not enough for ringing about the field direction. It must also lie below $\alpha_c$, which is twice the square root of the net field ratio $(B-B_k)/(\mu_0M_s)$. At fixed $\alpha$, a sufficiently weak net field $B-B_k$ always makes this linear motion overdamped.

Far above $\alpha_c$, the slow solution of the reduced equation decays at the rate $a/\alpha$. The same rate results from setting $\dot p=0$ in $\dot p=a\delta+\alpha\dot\delta$. The first-order equation is thus the overdamped limit of the pendulum. In the present example, $\alpha$ is more than ten times smaller than $\alpha_c$, and that limit does not apply.

### The damped swing

Both equations were integrated for 3 ns from the same start.

| Time (ns) | Pendulum (deg) | Vector equation (deg) |
|---|---|---|
| 0.1 | 44.6 | 44.7 |
| 0.2 | 130.0 | 130.2 |
| 0.3 | 156.1 | 156.0 |
| 0.5 | 45.8 | 45.5 |
| 1.0 | 68.5 | 68.0 |
| 2.0 | 84.6 | 84.0 |
| 3.0 | 88.8 | 88.4 |

The first maximum is $157.9^\circ$ in both. It comes at 0.280 ns for the pendulum and at 0.279 ns for the vector equation. The largest difference in angle over the 3 ns is $0.86^\circ$.

Setting $\dot p=0$ would have given

$$
\alpha\dot\phi=\gamma\cos\phi\,(B-B_k\sin\phi).
$$

For $B>B_k$ the right side is positive below $90^\circ$ and zero at $90^\circ$. That equation approaches the field direction from one side and has no maximum beyond it. It fails here in kind, since it removes the overshoot altogether.

The relation between tilt and speed can be examined along the full motion. The largest value of $|p+\dot\phi/\omega_M|$ is 0.49 per cent of the largest $|p|$. This is the expected size: near $90^\circ$ the full equation has $\dot\phi\simeq-(\omega_M+\gamma B)p$, and $\gamma B/\omega_M$ is 0.50 per cent.

The energy balance can be examined as well. The integral of $(\alpha M_s/\gamma)\dot\phi^2$ over the full motion is 0.9994 times the energy that the film loses in the 3 ns.

### How the error changes with field

One example cannot show that the error is of order $\varepsilon$. The two equations were therefore compared at $\varepsilon=0.008$ and at $\varepsilon=0.002$. The ratios $B_k/B=0.1$ and $\alpha/\sqrt\varepsilon=0.14$ were held fixed, and so was the range of scaled time, $0\le\omega_M\sqrt\varepsilon\,t\le15$. The largest angle error fell by a factor of 4.00, as the linear law requires.

The range of time matters. In the ringing stage the pendulum frequency is low by the fraction $\varepsilon/2$, so its phase lags by about $\varepsilon\omega t/2$, where $\omega$ is the ringing frequency in radians per unit time. With weak damping this lag can build up before the motion dies out. After one decay time $2/(\alpha\omega_M)$, and with $\omega\simeq\omega_M\sqrt\varepsilon$, the lag is about $\varepsilon^{3/2}/\alpha$. For the example this estimate is 0.035 rad. It gives the order of magnitude and is somewhat high, since $\omega_M\sqrt\varepsilon$ exceeds the ringing frequency and the lag grows more slowly during the first large swings. If $\alpha$ were reduced to a value comparable with $\varepsilon^{3/2}$, the pendulum would lose the phase of the late ringing, although it would still describe the first swings well.

### Inertia at a different magnetization

The statement that $J$ is independent of $M_s$ was tested by doubling $M_s$ while halving $B$ and $B_k$. This keeps the in-plane energy unchanged; $\gamma$ and $\alpha$ were also held fixed. The mechanical formula predicts the same natural frequency $\sqrt{u_\parallel''/J}$ in both cases. The modulus of the eigenvalue of the linearized vector equation, which is the natural frequency apart from damping, agreed with it within 0.4 per cent for each. The damped ringing frequency is not the same in the two cases: the friction $\alpha M_s/\gamma$ doubles, which puts the ringing about 1 per cent below the natural frequency at the larger $M_s$. If $B$ and $B_k$ are kept fixed instead, the frequency does rise with $M_s$, because $u_\parallel''=M_s(B-B_k)$ then rises.

### Choosing the pulse length

When the field ends, the anisotropy alone acts:

$$
\ddot\phi+\alpha\omega_M\dot\phi+\tfrac12\omega_M\gamma B_k\sin2\phi=0 .
$$

The in-plane energy is now $\tfrac12M_sB_k\sin^2\phi$ above its minimum, with a barrier $\tfrac12M_sB_k$ at $90^\circ$. If the film is at rest at any other angle, its energy is below the barrier, and friction can only lower it further. It must then settle on the side of the barrier where it was left.

Ending the field at the first maximum, $157.9^\circ$ at 0.279 ns, therefore leaves the film reversed. Ending it at the next minimum, $37.6^\circ$ at 0.546 ns, returns the film to its start. The vector equation, followed for a further 15 ns without applied field, gives $m_x=-1.000$ in the first case and $+1.000$ in the second. The longer pulse fails because it leaves the film momentarily at rest on the starting side of the barrier. If a pulse ends while the film is moving fast, the angle alone does not decide the outcome, because the film may still cross a barrier.

The required precision can be estimated. The film cannot cross the barrier if its total energy is below it at the end of the pulse. With the kinetic energy $\tfrac12J\dot\phi^2$ this condition is

$$
\dot\phi^2<\omega_M\gamma B_k\cos^2\phi .
$$

At $157.9^\circ$ the right side allows a speed of about 3.8 rad/ns. The reduced equation gives an angular acceleration of about $-153$ rad/ns² at the maximum. The speed therefore stays within the bound for roughly 25 ps before and after it. This window is sufficient but not necessary: outside it the film may still end reversed, but the energy argument no longer guarantees it.

The timing rule assumes a uniform film, abrupt field edges, $B>B_k$ and damping well below $\alpha_c$.

### Beside a real film

The parameters are typical in size for a thin permalloy film, and a ringing frequency of a few gigahertz with a decay time near a nanosecond is the model's prediction for them. Of the static corrections to the uniform motion sized here, the largest comes from perpendicular anisotropy at the two faces. With a rough total of $K_s=0.2$ mJ/m² it adds $-(K_s/d)p^2$ to the energy density, where $d$ is the thickness. This lowers the demagnetizing field constant by $2K_s/(M_sd)=50$ mT and the ringing frequency by 2.5 per cent, to 1.927 GHz. That shift is ten times the frequency error of the pendulum reduction. It can be included by replacing $\mu_0M_s$ with $\mu_0M_s-2K_s/(M_sd)$ in $\omega_M$; the inertia then does depend on $M_s$. Real pulses also break the assumption of an abrupt step. A linear rise over 0.1 ns lowers the first maximum to $155.1^\circ$ and moves it to 0.327 ns after the start of the rise. If the pulse length is counted from the start of the rise, this delay of 48 ps exceeds the 25 ps window, and the energy argument no longer guarantees reversal at the abrupt-step timing. Counted from half height, the maximum comes at 0.277 ns, within about 2 ps of the abrupt-step value. A quoted pulse length therefore needs a stated reference point, and for other waveforms the timing should be calculated anew.

### Smaller effects, and effects not sized

**Lateral size.** For a flattened ellipsoid of these dimensions the in-plane demagnetizing factor is $N=7.9\times10^{-5}$. It is the same for all in-plane directions and exerts no torque on $\phi$. Since the three factors add to one, it lowers the demagnetizing constant by the fraction $3N$, about 0.02 per cent. A flat film with sharp edges also has a local edge field. Treating the edge charge as a line gives $\mu_0M_sd/(2\pi x)$ at distance $x$, for magnetization normal to the edge. This equals 5 mT at 320 nm. A rim of that width covers about 1.3 per cent of a disc 100 µm across, but much more of a small element. The applied field is not the only scale. Once the pulse has ended, the final state is selected by $B_k=0.5$ mT, and the edge field reaches that value at about 3 µm, a rim of roughly a tenth of the disc. An edge field of about 0.2 mT, enough to shift the local ringing frequency by as much as the surface anisotropy does, extends several micrometres inward. The uniform model and its timing rule therefore describe the interior of such a disc, not its outer rim.

**Eddy currents.** Let $\sigma$ be the conductivity and let the induced magnetic field $H$ vanish at the faces. For slow fields in so thin a film, $H''=\mu_0\sigma\dot M$ across the thickness, and the mean of $H$ is $-\mu_0\sigma d^2\dot M/12$. A field $-(\alpha/\gamma)\dot{\mathbf m}$ is equivalent to Gilbert damping, so the added constant is $\gamma\mu_0^2M_s\sigma d^2/12$. With $\sigma=4$ MS/m it is $7.8\times10^{-6}$, negligible beside 0.01.

**Variation through the thickness.** The first standing wave between free faces has the profile $\cos(\pi z/d)$. With exchange constant $A=13$ pJ/m its exchange field is $(2A/M_s)(\pi/d)^2=3.2$ T, far above the applied field. This supports a profile that is uniform through the thickness. It says nothing about variation along the film.

**Temperature.** In the quadratic well about $90^\circ$, equipartition gives a mean square angle $k_BT/[M_s(B-B_k)V]$ for a uniform film of volume $V$. At 300 K the root mean square angle is $0.007^\circ$.

Three effects have not been sized: spin-wave instabilities during the large swing, inhomogeneity of the film, and coupling to the line that supplies the pulse. The first can take energy out of the uniform motion, which the pendulum cannot represent. The printed precision of the angles therefore measures the reduction from one uniform model to another, not the accuracy expected of a device. The values used here are listed in the numerical output.

## Computed values

```
Ms = 800 kA/m, g = 2.1, alpha = 0.01
B = 5.0 mT, Bk = 0.5 mT
thickness = 10 nm, width = 100 um
gamma = 1.8468e+11 rad/(s T)
mu0 Ms = 1005.3 mT, wM = 185.7 rad/ns
field ratio B/(mu0 Ms) = 0.00497
inertia J = 2.333e-17 J s^2/m^3
friction alpha Ms/gamma = 4.332e-08 J s/m^3
time (ns), angle pendulum (deg), angle full (deg):
  0.1    44.60    44.71
  0.2   130.00   130.24
  0.3   156.12   156.03
  0.5    45.78    45.50
  1.0    68.49    67.96
  2.0    84.60    84.02
  3.0    88.84    88.44
largest angle difference in 3 ns = 0.86 deg
first maximum, pendulum: 157.9 deg at 0.280 ns
first maximum, full: 157.9 deg at 0.279 ns
next minimum, full: 37.6 deg at 0.546 ns
peak |m_z|, pendulum = 0.0863
peak |m_z|, full = 0.0861
error of p = -phi'/wM, relative to peak = 0.49 %
undamped peak |m_z|: formula 0.0972, full 0.0970
undamped swing time: integral 0.2865 ns, full 0.2862 ns
ringing frequency: pendulum 1.9714 GHz, full 1.9761 GHz
amplitude decay time: pendulum 1.0773 ns, full 1.0673 ns
critical damping alpha_c (pendulum) = 0.1338
friction loss / energy drop = 0.9994
error ratio for field ratio 0.008 to 0.002 = 4.00
final m_x, pulse ended at maximum = -1.0000
final m_x, pulse ended at minimum = 1.0000
neglected effects, rough inputs:
  Ks = 0.2 mJ/m^2, A = 13 pJ/m
  conductivity = 4 MS/m, T = 300 K
  interface anisotropy field = 50.0 mT
  ringing frequency with it = 1.9269 GHz (-2.49 %)
  rise time 0.1 ns: maximum 155.1 deg at 0.327 ns
  in-plane demagnetizing factor = 7.85e-05
  edge field equals B at 320 nm from edge
  eddy-current damping = 7.8e-06
  first thickness spin wave: exchange field 3208 mT
  thermal rms angle = 0.0069 deg
```
